**Tunnelling prefactor for a rectangular barrier with unequal masses**

For a thick barrier of width d, the transmission is T ≈ P exp(−2κd), with P = 16 v₁v_b²v₃/[(v₁²+v_b²)(v₃²+v_b²)] ≤ 4. Here v₁ and v₃ are the contact velocities, κ is the decay constant and v_b = κ/m_b is the evanescent velocity for barrier mass m_b. The program integrates the Schrödinger equation for 24 random junctions and asserts agreement with the exact and thick-barrier formulas, current conservation and the bounds on T. It also maximizes the integrated transmission over both contact energies at κd = 4. The search finds the maximum of T exp(2κd), 3.9973, at v₁ = v₃ = v_b to the printed precision, as expected for a finite width. For a metal/oxide/n-silicon example with rough typical inputs, P is 1.01 and T is 6.7 × 10⁻⁹. Estimates of neglected effects show that the image force, two-band oxide dispersion and a 0.1 nm thickness change alter this T by factors of about 20, 32 and 3.5. The image-force factor depends strongly on the classical image energy next to the oxide faces: it falls to about 8 if that energy is held constant within 0.1 nm of each face, and to about 5 if it is held constant within 0.2 nm.

## Check in Python

```python
"""
Tunnelling through a rectangular barrier with different masses.
Result under test (Hartree atomic units), for exp(-2*kappa*d) << 1:
    T = P exp(-2 kappa d),
    P = 16 v1 vb^2 v3 / ((v1^2 + vb^2)(v3^2 + vb^2)) <= 4,
with equality only for v1 = v3 = vb.
v1, v3 : wavenumber / mass in the left and right contact
kappa  : decay constant in the barrier;  vb = kappa / barrier mass
d      : barrier width;  T : transmitted / incident current
The reference is direct integration of the Schroedinger equation
    -(1/2) (psi'/m)' + V psi = E psi,  with psi and psi'/m continuous.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import minimize, minimize_scalar

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e9          # nm
KMS = const.physical_constants["atomic unit of velocity"][0] / 1e3


def integrate_barrier(E, V_left, m_left, layers, V_right, m_right, tol=1e-10):
    """T and R by integration from the outgoing wave back to the left contact.
    layers: (width, mass, potential(z)) from left to right, z from layer's left edge."""
    v_left = np.sqrt(2 * (E - V_left) / m_left)
    v_right = np.sqrt(2 * (E - V_right) / m_right)
    state = np.array([1.0, 1j * v_right], dtype=complex)
    for width, mass, potential in reversed(layers):
        def rhs(z, y):
            return np.array([mass * y[1], 2 * (potential(z) - E) * y[0]])
        sol = solve_ivp(rhs, (width, 0.0), state, method="DOP853",
                        rtol=tol, atol=tol * 1e-2)
        assert sol.success
        state = sol.y[:, -1]
    incident = (state[0] + state[1] / (1j * v_left)) / 2
    reflected = (state[0] - state[1] / (1j * v_left)) / 2
    T = v_right / v_left / abs(incident) ** 2
    return T, abs(reflected / incident) ** 2


def interface_factor(v, vb):
    return 4 * v * vb / (v ** 2 + vb ** 2)


def prefactor(v1, vb, v3):
    return 16 * v1 * vb ** 2 * v3 / ((v1 ** 2 + vb ** 2) * (v3 ** 2 + vb ** 2))


def exact_formula(v1, vb, v3, kd):
    return 4 * v1 * v3 / ((v1 + v3) ** 2 * np.cosh(kd) ** 2
                          + (vb - v1 * v3 / vb) ** 2 * np.sinh(kd) ** 2)


def speed(energy, mass):
    return np.sqrt(2 * energy / mass)


def rectangular(kin1, m1, height, mb, kin3, m3, width):
    """Energy zero at E; kin = kinetic energy in a contact, height = U - E."""
    return integrate_barrier(0.0, -kin1, m1, [(width, mb, lambda z: height)],
                             -kin3, m3)


# ---- random junctions: exact formula, current, error bounds, upper bound ----
rng = np.random.default_rng(7)
worst_exact = worst_thick = worst_current = 0.0
for case in range(24):
    m1, mb, m3 = rng.uniform(0.1, 2.0, 3)
    kin1, kin3 = rng.uniform(0.02, 1.0, 2)
    height = rng.uniform(0.05, 0.5)
    kappa = np.sqrt(2 * mb * height)
    v1, vb, v3 = speed(kin1, m1), kappa / mb, speed(kin3, m3)
    P = prefactor(v1, vb, v3)
    kd = rng.uniform(0.2, 3.0)
    T, R = rectangular(kin1, m1, height, mb, kin3, m3, kd / kappa)
    worst_exact = max(worst_exact, abs(T / exact_formula(v1, vb, v3, kd) - 1))
    worst_current = max(worst_current, abs(T + R - 1))
    x = np.exp(-2 * kd)
    slack = 1e-7                     # integration error
    assert (1 + x) ** -2 - slack < T / (P * x) < (1 - x) ** -2 * (1 + slack)
    assert T <= (1 + slack) / np.cosh(kd) ** 2
    T_thick, _ = rectangular(kin1, m1, height, mb, kin3, m3, 7.0 / kappa)
    worst_thick = max(worst_thick, abs(T_thick * np.exp(14.0) / P - 1))
assert worst_exact < 1e-7
assert worst_current < 1e-7
assert worst_thick < 1e-5            # expected 2 exp(-14) = 1.7e-6 at most

# ---- blind search for the largest T exp(2 kappa d), no formula used ----
m1, mb, m3, height, kd = 0.7, 0.4, 1.3, 0.1, 4.0
kappa = np.sqrt(2 * mb * height)


def negative_scaled_T(logs):
    T, _ = rectangular(np.exp(logs[0]), m1, height, mb, np.exp(logs[1]), m3,
                       kd / kappa)
    return -T * np.exp(2 * kd)


search = minimize(negative_scaled_T, np.log([0.6, 0.08]), method="Nelder-Mead",
                  options=dict(xatol=1e-4, fatol=1e-8, maxiter=300))
best_ratio1 = speed(np.exp(search.x[0]), m1) / (kappa / mb)
best_ratio3 = speed(np.exp(search.x[1]), m3) / (kappa / mb)
best_value = -search.fun
assert abs(best_ratio1 - 1) < 3e-3 and abs(best_ratio3 - 1) < 3e-3
assert abs(best_value - 4 / (1 + np.exp(-2 * kd)) ** 2) < 1e-5

print("TESTS (relative or absolute deviations, no unit)")
print(f"exact formula against integration, worst: {worst_exact:.1e}")
print(f"thick formula at kappa d = 7, worst: {worst_thick:.1e}")
print(f"R + T - 1, worst: {worst_current:.1e}")
print(f"search at kappa d = {kd:.0f}: largest T exp(2 kappa d) = {best_value:.4f}")
print(f"  found at v1/vb = {best_ratio1:.3f}, v3/vb = {best_ratio3:.3f}")

# ---- metal / thin oxide / degenerate n-silicon, rough typical values ----
E_eV, U_eV, edge_si_eV = 12.0, 15.0, 11.9      # from the metal band bottom
m_met, m_ox, m_si, m_si_t = 1.0, 0.5, 0.9, 0.2
d_nm = 1.5
E, U, edge_si, d = E_eV / HARTREE, U_eV / HARTREE, edge_si_eV / HARTREE, d_nm / BOHR
k_met = np.sqrt(2 * m_met * E)
kappa = np.sqrt(2 * m_ox * (U - E))
k_si = np.sqrt(2 * m_si * (E - edge_si))
v_met, v_ox, v_si = k_met / m_met, kappa / m_ox, k_si / m_si
g_met, g_si = interface_factor(v_met, v_ox), interface_factor(v_si, v_ox)
P = prefactor(v_met, v_ox, v_si)
decay = np.exp(-2 * kappa * d)
T_thick = P * decay
T_num, _ = rectangular(E, m_met, U - E, m_ox, E - edge_si, m_si, d)
assert abs(T_num / T_thick - 1) < 1e-6
P_wavenumbers = prefactor(k_met, kappa, k_si)
assert abs(P_wavenumbers * decay / T_num - 1) > 0.05   # masses do matter

print("EXAMPLE: metal / oxide / n-silicon, rough typical inputs")
print(f"energy above metal band bottom: {E_eV:.1f} eV; oxide edge: {U_eV:.1f} eV")
print(f"silicon band edge: {edge_si_eV:.1f} eV; oxide thickness: {d_nm:.1f} nm")
print(f"masses metal, oxide, silicon: {m_met}, {m_ox}, {m_si} electron masses")
print(f"k metal, kappa, k silicon: {k_met/BOHR:.3f}, {kappa/BOHR:.3f}, "
      f"{k_si/BOHR:.3f} 1/nm")
print(f"v metal, evanescent, silicon: {v_met*KMS:.0f}, {v_ox*KMS:.0f}, "
      f"{v_si*KMS:.0f} km/s")
print(f"interface factors metal, silicon: {g_met:.4f}, {g_si:.4f}")
print(f"prefactor P: {P:.4f}")
print(f"2 kappa d: {2*kappa*d:.3f}; exp(-2 kappa d): {decay:.3e}")
print(f"T thick formula: {T_thick:.4e}; T integrated: {T_num:.4e}")
print(f"P if wavenumbers replace velocities: {P_wavenumbers:.4f} "
      f"(ratio {P_wavenumbers/P:.3f})")
for thin_nm in (0.1, 0.3):
    T_thin, _ = rectangular(E, m_met, U - E, m_ox, E - edge_si, m_si, thin_nm / BOHR)
    ratio = T_thin / (P * np.exp(-2 * kappa * thin_nm / BOHR))
    print(f"formal width {thin_nm} nm: T integrated / thick formula = {ratio:.4f}")


# ---- energies at which each interface is matched, and the best P ----
def best_energy(function, low, high):
    found = minimize_scalar(lambda e: -function(e), bounds=(low, high),
                            method="bounded", options=dict(xatol=1e-9))
    return found.x, -found.fun


tiny = 1e-7
E_match_met, top_met = best_energy(
    lambda e: interface_factor(speed(e, m_met), speed(U - e, m_ox)), tiny, U - tiny)
E_match_si, top_si = best_energy(
    lambda e: interface_factor(speed(e - edge_si, m_si), speed(U - e, m_ox)),
    edge_si + tiny, U - tiny)
assert abs(top_met - 2) < 1e-8 and abs(top_si - 2) < 1e-8
assert abs((U - E_match_met) - U * m_ox / (m_met + m_ox)) < 1e-5
assert abs((U - E_match_si) - (U - edge_si) * m_ox / (m_si + m_ox)) < 1e-5
E_best, P_best = best_energy(
    lambda e: prefactor(speed(e, m_met), speed(U - e, m_ox),
                        speed(e - edge_si, m_si)), edge_si + tiny, U - tiny)
assert P_best < 4
print(f"metal side matched at {(U-E_match_met)*HARTREE:.3f} eV below oxide edge")
print(f"silicon side matched at {(U-E_match_si)*HARTREE:.3f} eV below oxide edge")
print(f"largest P of this junction: {P_best:.3f}, at {(U-E_best)*HARTREE:.3f} eV "
      "below oxide edge")

# ---- size of neglected effects: T changed / T of the rectangular model ----
# Image force: charge in the oxide between a metal and a silicon half-space.
eps_ox_fast, eps_ox, eps_si = 2.2, 3.9, 11.7
refl_met = -1.0
refl_si = (eps_ox_fast - eps_si) / (eps_ox_fast + eps_si)
product = refl_met * refl_si
orders = np.arange(80)
weights = product ** orders


def image_energy(z):
    z = min(max(z, 1e-6), d - 1e-6)
    series = np.sum(weights * (refl_met / (z + orders * d)
                               + refl_si / (d - z + orders * d)))
    return (series - 2 * np.log(1 - product) / d) / (4 * eps_ox_fast)


def image_barrier(z):
    floor = 0.0 if z < d / 2 else edge_si
    return max(U + image_energy(z), floor)


T_image, T_image_loose = [integrate_barrier(
    E, 0.0, m_met, [(d, m_ox, image_barrier)], edge_si, m_si, tol)[0]
    for tol in (1e-9, 1e-7)]
assert abs(T_image_loose / T_image - 1) < 1e-3

# Oxide field, without and with the band bending it causes in the silicon.
drop_eV = 0.3
drop = drop_eV / HARTREE
fermi = E - edge_si
m_dos = (m_si * m_si_t ** 2) ** (1 / 3)
density = 6 * (2 * m_dos * fermi) ** 1.5 / (3 * np.pi ** 2)
screening = np.sqrt(eps_si / (4 * np.pi * 1.5 * density / fermi))
bending = drop / d * eps_ox / eps_si * screening


def biased_T(bend):
    oxide = (d, m_ox, lambda z: U - bend - drop * (1 - z / d))
    silicon = (8 * screening, m_si, lambda z: edge_si - bend * np.exp(-z / screening))
    return integrate_barrier(E, -drop - bend, m_met, [oxide, silicon],
                             edge_si, m_si)[0]


T_field, T_field_bent = biased_T(0.0), biased_T(bending)

# Two-band oxide dispersion with the same band-edge mass.
gap_eV = 9.0
kappa_two_band = kappa * np.sqrt(1 - (U_eV - E_eV) / gap_eV)
two_band_ratio = np.exp(2 * (kappa - kappa_two_band) * d)


def T_with_parallel_k(k_par, kin_si_normal, m_si_normal):
    height = U - E + k_par ** 2 / (2 * m_ox)
    v_left = speed(E - k_par ** 2 / (2 * m_met), m_met)
    return (prefactor(v_left, speed(height, m_ox), speed(kin_si_normal, m_si_normal))
            * np.exp(-2 * np.sqrt(2 * m_ox * height) * d))


half = fermi / 2
T_oblique = T_with_parallel_k(np.sqrt(2 * m_si_t * half), half, m_si)
k_valley = 0.85 * 2 * np.pi / (0.543 / BOHR)
T_side_valley = T_with_parallel_k(k_valley, fermi, m_si_t)

kT_eV = const.k * 300 / const.e
kT = kT_eV / HARTREE
T_hot, _ = rectangular(E + kT, m_met, U - E - kT, m_ox, fermi + kT, m_si, d)

print("NEGLECTED EFFECTS: factor on T of the rectangular model")
print(f"image energy at mid-oxide: {image_energy(d/2)*HARTREE:.3f} eV")
print(f"image force (oxide eps {eps_ox_fast}, silicon {eps_si}): "
      f"factor {T_image/T_num:.2f}")
print(f"oxide drop {drop_eV} V = {drop_eV/d_nm*10:.1f} MV/cm: "
      f"factor {T_field/T_num:.2f}")
print(f"silicon electron density at zero temperature: {density/(BOHR*1e-7)**3:.2e} 1/cm3")
print(f"Thomas-Fermi screening length {screening*BOHR:.2f} nm, bending {bending*HARTREE:.3f} eV")
print(f"oxide field with Thomas-Fermi silicon bending: factor {T_field_bent/T_num:.2f}")
print(f"two-band oxide, gap {gap_eV:.0f} eV, exponential only: "
      f"factor {two_band_ratio:.1f}")
print(f"half of silicon energy transverse (mass {m_si_t}): "
      f"factor {T_oblique/T_num:.3f}")
print(f"side valleys, conserved parallel k {k_valley/BOHR:.2f} 1/nm: "
      f"factor {T_side_valley/T_num:.1e}")
print(f"energy raised by kT at 300 K = {kT_eV:.4f} eV: factor {T_hot/T_num:.3f}")
print(f"oxide thinner by 0.1 nm: factor {np.exp(2*kappa*0.1/BOHR):.2f}")
print("every check passed")
```

It prints:

```
TESTS (relative or absolute deviations, no unit)
exact formula against integration, worst: 4.4e-11
thick formula at kappa d = 7, worst: 1.7e-06
R + T - 1, worst: 5.3e-13
search at kappa d = 4: largest T exp(2 kappa d) = 3.9973
  found at v1/vb = 1.000, v3/vb = 1.000
EXAMPLE: metal / oxide / n-silicon, rough typical inputs
energy above metal band bottom: 12.0 eV; oxide edge: 15.0 eV
silicon band edge: 11.9 eV; oxide thickness: 1.5 nm
masses metal, oxide, silicon: 1.0, 0.5, 0.9 electron masses
k metal, kappa, k silicon: 17.747, 6.275, 1.537 1/nm
v metal, evanescent, silicon: 2055, 1453, 198 km/s
interface factors metal, silicon: 1.8856, 0.5344
prefactor P: 1.0077
2 kappa d: 18.824; exp(-2 kappa d): 6.683e-09
T thick formula: 6.7346e-09; T integrated: 6.7346e-09
P if wavenumbers replace velocities: 1.1620 (ratio 1.153)
formal width 0.1 nm: T integrated / thick formula = 0.7102
formal width 0.3 nm: T integrated / thick formula = 0.9736
metal side matched at 5.000 eV below oxide edge
silicon side matched at 1.107 eV below oxide edge
largest P of this junction: 2.995, at 1.620 eV below oxide edge
NEGLECTED EFFECTS: factor on T of the rectangular model
image energy at mid-oxide: -0.272 eV
image force (oxide eps 2.2, silicon 11.7): factor 20.21
oxide drop 0.3 V = 2.0 MV/cm: factor 1.58
silicon electron density at zero temperature: 1.63e+20 1/cm3
Thomas-Fermi screening length 0.51 nm, bending 0.034 eV
oxide field with Thomas-Fermi silicon bending: factor 2.02
two-band oxide, gap 9 eV, exponential only: factor 31.6
half of silicon energy transverse (mass 0.2): factor 0.669
side valleys, conserved parallel k 9.84 1/nm: factor 1.0e-07
energy raised by kT at 300 K = 0.0259 eV: factor 1.214
oxide thinner by 0.1 nm: factor 3.51
every check passed
```
